# Heat conduction through a solid with a hierarchy of spherical pores: verification in Python

```python
"""
Result under test: k = k_s * S**(3/2), the conductivity of a solid containing
insulating spherical pores added in vanishingly small lots, each lot much
larger in size than the earlier pores and embedded in the current composite.
k_s: solid conductivity; S = 1 - p: solid fraction; p: porosity;
d: volume fraction of the current composite replaced by one new lot.
Numerical field solutions test the single-pore response, scale separation,
volume bookkeeping and pore shape. The example is a thermal-barrier coating
with rough typical inputs in the regime of stabilized zirconia.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann as sigma_sb
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags


def shell_response(pore_fraction, conductivity_ratio=0.0):
    """Relative conductivity and wall-temperature factor of a pore in a shell.

    The pore radius is 1, the outer temperature is z, and s = ln(r).
    The temperature is u(r)*cos(theta); the pore interior is linear in z.
    """
    s_end = -np.log(pore_fraction) / 3
    outer_radius = np.exp(s_end)
    mesh = np.linspace(0, s_end, 201)

    def radial_equation(s, y):
        return np.vstack((y[1], 2 * y[0] - y[1]))

    def boundary(inner, outer):
        return np.array([inner[1] - conductivity_ratio * inner[0],
                         outer[0] - outer_radius])

    guess = np.vstack((np.exp(mesh), np.exp(mesh)))
    sol = solve_bvp(radial_equation, boundary, mesh, guess,
                    tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.y[1, -1] / outer_radius, sol.y[0, 0]


def voxel_conductivity(solid):
    """Relative conductivity along axis 0 of a cubic array of voxels.

    End faces are isothermal and side faces insulated, as mirror symmetry
    requires for one octant of a periodic cell with a central pore.
    """
    n = solid.shape[0]
    count = int(solid.sum())
    index = np.full(solid.shape, -1, dtype=int)
    index[solid] = np.arange(count)
    first, second = [], []
    for axis in range(3):
        moved = np.moveaxis(index, axis, 0)
        low, high = moved[:-1], moved[1:]
        joined = (low >= 0) & (high >= 0)
        first.append(low[joined])
        second.append(high[joined])
    first, second = np.concatenate(first), np.concatenate(second)
    diagonal = (np.bincount(first, minlength=count)
                + np.bincount(second, minlength=count)).astype(float)
    cold, hot = index[0][solid[0]], index[-1][solid[-1]]
    diagonal[cold] += 2
    diagonal[hot] += 2
    source = np.zeros(count)
    source[hot] = 2
    links = coo_matrix((np.ones(len(first)), (first, second)),
                       shape=(count, count)).tocsr()
    matrix = (diags(diagonal) - links - links.T).tocsr()
    # Conjugate gradients; isolated solid islands have no source and stay at 0.
    temperature = np.zeros(count)
    residual = source.copy()
    direction = residual.copy()
    norm2 = residual @ residual
    target = norm2 * 1e-14
    for _ in range(3000):
        image = matrix @ direction
        step = norm2 / (direction @ image)
        temperature += step * direction
        residual -= step * image
        new_norm2 = residual @ residual
        if new_norm2 < target:
            break
        direction = residual + (new_norm2 / norm2) * direction
        norm2 = new_norm2
    else:
        raise RuntimeError("conjugate gradients did not converge")
    return 2 * np.sum(1 - temperature[hot]) / n


# Single-pore response from the numerical radial field.
small_fraction = 1e-3
small_k, wall_factor = shell_response(small_fraction)
dilute_slope = (1 - small_k) / small_fraction
assert abs(dilute_slope - 1.5) < 2e-3
assert abs(wall_factor - 1.5) < 2e-3
for fraction in (0.05, 0.3):
    shell_k, shell_wall = shell_response(fraction)
    assert abs(shell_k - (1 - fraction * shell_wall)) < 1e-6
    assert abs(shell_k - (1 - fraction) / (1 + fraction / 2)) < 1e-6
for ratio in (0.04, 0.5, 3.0):
    filled_k, _ = shell_response(small_fraction, ratio)
    filled_slope = (filled_k - 1) / small_fraction
    assert abs(filled_slope - 3 * (ratio - 1) / (ratio + 2)) < 3e-3

# Repeated finite lots at fixed final solid fraction.
test_solid = 0.5
lot_numbers = (1, 4, 16, 64, 256)
lot_results = []
for number in lot_numbers:
    lot_fraction = 1 - test_solid ** (1 / number)
    lot_results.append(shell_response(lot_fraction)[0] ** number)
law_half = test_solid ** 1.5
lot_errors = np.array(lot_results) / law_half - 1
assert abs(lot_errors[-1]) < 1e-3
assert 3.8 < lot_errors[-2] / lot_errors[-1] < 4.2
wrong_half = np.exp(-1.5 * (1 - test_solid))
assert abs(wrong_half / lot_results[-1] - 1) > 0.2

# Resolved two-scale structure: small cubic pores, then one large sphere.
# Cubic small pores suffice here because only scale separation is tested.
n_grid = 56
centres = (np.arange(n_grid) + 0.5) / n_grid
x, y, z = np.meshgrid(centres, centres, centres, indexing="ij")
outside_large = x**2 + y**2 + z**2 > 0.85**2
small_cell = np.ones((4, 4, 4), dtype=bool)
small_cell[1:3, 1:3, 1:3] = False
small_pattern = np.tile(small_cell, (n_grid // 4,) * 3)
two_scale = outside_large & small_pattern
k_small = voxel_conductivity(small_cell)
k_large = voxel_conductivity(outside_large)
k_both = voxel_conductivity(two_scale)
k_product = k_small * k_large
k_additive = k_small + k_large - 1
large_fraction = 1 - outside_large.mean()
small_porosity = 1 - small_cell.mean()
both_porosity = 1 - two_scale.mean()
predicted_porosity = small_porosity + (1 - small_porosity) * large_fraction
maxwell_large = (1 - large_fraction) / (1 + large_fraction / 2)
# Tolerances cover voxel staircases and the finite ratio of pore sizes.
assert abs(k_large / maxwell_large - 1) < 0.03
assert abs(k_both / k_product - 1) < 0.03
assert abs(k_additive / k_both - 1) > 0.10
assert abs(both_porosity - predicted_porosity) < 0.01

# Flattened pore: heat flows along the short axis.
# The exponent holds for the first pores in an isotropic solid. Keeping it fixed
# is an approximation, since aligned flat pores make the composite anisotropic.
aspect = 0.5
depolarization = quad(
    lambda s: aspect / (2 * (s + aspect**2) ** 1.5 * (s + 1)),
    0, np.inf)[0]
flat_exponent = 1 / (1 - depolarization)
flat_solid = (x / 0.25) ** 2 + (y / 0.5) ** 2 + (z / 0.5) ** 2 > 1
flat_fraction = 1 - flat_solid.mean()
flat_slope = (1 - voxel_conductivity(flat_solid)) / flat_fraction
# Finite pore fraction and voxel staircases each shift this by a few percent.
assert abs(flat_slope / flat_exponent - 1) < 0.08

# Coating example: rough typical inputs, in SI units.
k_solid = 2.0
porosity = 0.15
thickness = 250e-6
heat_flux = 1e6
temperature_use = 1200.0
small_diameter, large_diameter = 0.3e-6, 10e-6
gas_k = 0.08
heat_capacity, sound_speed = 3e6, 4e3
refractive_index, extinction_length = 2.1, 30e-6
solid_fraction = 1 - porosity
k_coating = k_solid * solid_fraction**1.5
drop_coating = heat_flux * thickness / k_coating
drop_dense = heat_flux * thickness / k_solid
k_one_lot = k_solid * shell_response(porosity)[0]

# Radiation in a black spherical cavity, by summing exchange between wall points.
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(8)
mu_wall = -1 + (np.arange(80) + 0.5) * 2 / 80
angle_wall = (np.arange(80) + 0.5) * 2 * np.pi / 80
mu_mesh, angle_mesh = np.meshgrid(mu_wall, angle_wall, indexing="ij")
sin_mesh = np.sqrt(1 - mu_mesh**2)
wall = np.stack((sin_mesh * np.cos(angle_mesh),
                 sin_mesh * np.sin(angle_mesh), mu_mesh), axis=-1)
area = (2 / 80) * (2 * np.pi / 80)
moment = 0.0
for mu, weight in zip(mu_nodes, mu_weights):
    point = np.array([np.sqrt(1 - mu**2), 0, mu])
    separation = wall - point
    distance2 = np.sum(separation**2, axis=-1)
    cosine_here = -(separation @ point) / np.sqrt(distance2)
    cosine_there = np.sum(separation * wall, axis=-1) / np.sqrt(distance2)
    exchange = cosine_here * cosine_there / (np.pi * distance2) * area
    assert abs(exchange.sum() - 1) < 1e-6
    incident = np.sum(exchange * mu_mesh)
    moment += 2 * np.pi * weight * mu * (mu - incident)
cavity_factor = moment / (4 * np.pi / 3)
assert abs(cavity_factor - 1) < 1e-6
cavity_k = 4 * sigma_sb * temperature_use**3 * large_diameter / 2

# Conducting pores: closed relation against direct integration.
pore_k = gas_k + cavity_k


def solid_balance(k):
    return ((k - pore_k) / (k_solid - pore_k) * (k_solid / k) ** (1 / 3)
            - solid_fraction)


k_filled = brentq(solid_balance, pore_k * 1.001, k_solid)
integrated = solve_ivp(
    lambda p, k: 3 * k * (pore_k - k) / ((pore_k + 2 * k) * (1 - p)),
    (0, porosity), [k_solid], rtol=1e-9, atol=1e-11)
assert integrated.success
assert abs(integrated.y[0, -1] / k_filled - 1) < 1e-6

# Radiation through the solid: diffusion formula against integration along rays.
# Both assume local equilibrium emission and ignore the coating's surfaces.
# Strong scattering with reflecting surfaces can lower the value substantially.
radiation_k = (16 * refractive_index**2 * sigma_sb * temperature_use**3
               * extinction_length / 3)
gradient = heat_flux / k_coating
path, path_weights = np.polynomial.laguerre.laggauss(20)
ray_flux = 0.0
for mu, weight in zip(mu_nodes, mu_weights):
    source_temperature = (temperature_use
                          - gradient * mu * path * extinction_length)
    intensity = np.sum(path_weights * refractive_index**2 * sigma_sb
                       * source_temperature**4 / np.pi)
    ray_flux += 2 * np.pi * weight * mu * intensity
ray_k = -ray_flux / gradient
assert abs(ray_k / radiation_k - 1) < 5e-3

phonon_path = 3 * k_solid / (heat_capacity * sound_speed)
k_flat = k_solid * solid_fraction**flat_exponent
sintered_porosity = 0.10
k_sintered = k_solid * (1 - sintered_porosity) ** 1.5
k_corrected = k_filled + radiation_k
drop_corrected = heat_flux * thickness / k_corrected


def percent(value):
    return 100 * (value / k_coating - 1)


print(f"Dilute slope at d = {small_fraction:.3f}: {dilute_slope:.5f} (no unit)")
print(f"Wall-temperature factor, same d: {wall_factor:.5f} (no unit)")
print(f"Three-halves law, S = {test_solid:.2f}: k/k_s = {law_half:.5f}")
for number, value in zip(lot_numbers, lot_results):
    print(f"Numerical shell, {number} lots, same S: k/k_s = {value:.5f}")
print(f"Wrong bookkeeping, same S: k/k_s = {wrong_half:.5f}")
print(f"Two-scale test, small pores alone: k/k_s = {k_small:.4f}")
print(f"Two-scale test, large pore alone: k/k_s = {k_large:.4f}")
print(f"Two-scale test, both resolved: k/k_s = {k_both:.4f}")
print(f"Two-scale test, product: k/k_s = {k_product:.4f}")
print(f"Two-scale test, added reductions: k/k_s = {k_additive:.4f}")
print(f"Small-pore fraction in this test: {small_porosity:.4f}")
print(f"Large-pore fraction in this test: {large_fraction:.4f}")
print(f"Total porosity counted: {both_porosity:.4f}")
print(f"Total porosity predicted: {predicted_porosity:.4f}")
print(f"Input solid conductivity: {k_solid:.2f} W/(m K)")
print(f"Input porosity: {porosity:.2f}")
print(f"Input thickness: {thickness*1e6:.0f} um")
print(f"Input heat flux: {heat_flux/1e6:.2f} MW/m^2")
print(f"Input temperature: {temperature_use:.0f} K")
print(f"Input smallest pore diameter: {small_diameter*1e6:.1f} um")
print(f"Input largest pore diameter: {large_diameter*1e6:.1f} um")
print(f"Coating conductivity: {k_coating:.4f} W/(m K)")
print(f"Coating k/k_s: {k_coating/k_solid:.4f}")
print(f"Temperature drop, porous coating: {drop_coating:.1f} K")
print(f"Temperature drop, dense coating: {drop_dense:.1f} K")
print(f"One-lot conductivity: {k_one_lot:.4f} W/(m K)")
print(f"One-lot change from law: {percent(k_one_lot):+.2f} %")
print(f"Input pore-gas conductivity: {gas_k:.3f} W/(m K)")
print(f"Radiative conductivity of largest pore: {cavity_k:.5f} W/(m K)")
print(f"k with gas and pore radiation: {k_filled:.4f} W/(m K)")
print(f"Change by gas and pore radiation: {percent(k_filled):+.2f} %")
print(f"Input refractive index: {refractive_index:.1f}")
print(f"Input extinction length: {extinction_length*1e6:.0f} um")
print(f"Radiative conductivity of solid: {radiation_k:.4f} W/(m K)")
print(f"Same from ray integration: {ray_k:.4f} W/(m K)")
print(f"Its size relative to coating k: {100*radiation_k/k_coating:.2f} %")
print(f"k with gas and all radiation: {k_corrected:.4f} W/(m K)")
print(f"Temperature drop with these: {drop_corrected:.1f} K")
print(f"Input heat capacity: {heat_capacity/1e6:.1f} MJ/(m^3 K)")
print(f"Input sound speed: {sound_speed/1e3:.1f} km/s")
print(f"Phonon mean free path estimate: {phonon_path*1e9:.2f} nm")
print(f"Path / smallest pore radius: {2*phonon_path/small_diameter:.5f}")
print(f"Largest pore diameter / thickness: {large_diameter/thickness:.3f}")
print(f"Flat-pore axis ratio: {aspect:.2f}")
print(f"Flat-pore depolarization factor: {depolarization:.4f}")
print(f"Flat-pore exponent: {flat_exponent:.4f}")
print(f"Flat-pore slope from voxel field: {flat_slope:.4f}")
print(f"Conductivity with flat pores: {k_flat:.4f} W/(m K)")
print(f"Change by flattening: {percent(k_flat):+.2f} %")
print(f"Porosity after assumed sintering: {sintered_porosity:.2f}")
print(f"Conductivity after sintering: {k_sintered:.4f} W/(m K)")
print(f"Change by sintering: {percent(k_sintered):+.2f} %")
print("done: every assertion held")
```

Output:

```
Dilute slope at d = 0.001: 1.49925 (no unit)
Wall-temperature factor, same d: 1.49925 (no unit)
Three-halves law, S = 0.50: k/k_s = 0.35355
Numerical shell, 1 lots, same S: k/k_s = 0.40000
Numerical shell, 4 lots, same S: k/k_s = 0.36813
Numerical shell, 16 lots, same S: k/k_s = 0.35744
Numerical shell, 64 lots, same S: k/k_s = 0.35454
Numerical shell, 256 lots, same S: k/k_s = 0.35380
Wrong bookkeeping, same S: k/k_s = 0.47237
Two-scale test, small pores alone: k/k_s = 0.7771
Two-scale test, large pore alone: k/k_s = 0.5758
Two-scale test, both resolved: k/k_s = 0.4470
Two-scale test, product: k/k_s = 0.4475
Two-scale test, added reductions: k/k_s = 0.3529
Small-pore fraction in this test: 0.1250
Large-pore fraction in this test: 0.3217
Total porosity counted: 0.4065
Total porosity predicted: 0.4064
Input solid conductivity: 2.00 W/(m K)
Input porosity: 0.15
Input thickness: 250 um
Input heat flux: 1.00 MW/m^2
Input temperature: 1200 K
Input smallest pore diameter: 0.3 um
Input largest pore diameter: 10.0 um
Coating conductivity: 1.5673 W/(m K)
Coating k/k_s: 0.7837
Temperature drop, porous coating: 159.5 K
Temperature drop, dense coating: 125.0 K
One-lot conductivity: 1.5814 W/(m K)
One-lot change from law: +0.90 %
Input pore-gas conductivity: 0.080 W/(m K)
Radiative conductivity of largest pore: 0.00196 W/(m K)
k with gas and pore radiation: 1.5933 W/(m K)
Change by gas and pore radiation: +1.66 %
Input refractive index: 2.1
Input extinction length: 30 um
Radiative conductivity of solid: 0.0691 W/(m K)
Same from ray integration: 0.0692 W/(m K)
Its size relative to coating k: 4.41 %
k with gas and all radiation: 1.6625 W/(m K)
Temperature drop with these: 150.4 K
Input heat capacity: 3.0 MJ/(m^3 K)
Input sound speed: 4.0 km/s
Phonon mean free path estimate: 0.50 nm
Path / smallest pore radius: 0.00333
Largest pore diameter / thickness: 0.040
Flat-pore axis ratio: 0.50
Flat-pore depolarization factor: 0.5272
Flat-pore exponent: 2.1151
Flat-pore slope from voxel field: 2.1387
Conductivity with flat pores: 1.4182 W/(m K)
Change by flattening: -9.51 %
Porosity after assumed sintering: 0.10
Conductivity after sintering: 1.7076 W/(m K)
Change by sintering: +8.95 %
done: every assertion held
```
